# Labelling atomic levels: optimal assignment compared with greedy selection: a numerical check

```python
"""Distinct labels for atomic eigenvectors by optimal assignment.

Result under test: in a block of fixed J and parity, with W[i,k] the squared
component of level k on coupling state i, the permutation maximizing the sum
of W[label(k),k] gives distinct labels with the largest total weight; greedy
selection also gives distinct labels but can have a smaller total.
Model: configuration p2 d, Slater parameters F2pp, F2pd, G1pd, G3pd and
spin-orbit parameters zeta_p, zeta_d, all in cm^-1. The common F0 shift is
omitted. Labels are (parent term of p2) followed by the total LS term.
"""
from functools import lru_cache
from itertools import combinations, permutations
from math import factorial, sqrt
import numpy as np
from scipy.optimize import linear_sum_assignment, linprog
from scipy.special import lpmv

# ---------- angular integrals by quadrature ----------
nodes, node_weights = np.polynomial.legendre.leggauss(16)


def theta(l, m):
    """Normalized polar part of a spherical harmonic on the nodes."""
    if abs(m) > l:
        return np.zeros_like(nodes)
    a = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - a) / factorial(l + a))
    phase = (-1) ** a if m < 0 else 1
    return phase * norm * lpmv(a, l, nodes)


@lru_cache(maxsize=None)
def angular(k, l1, m1, l2, m2):
    product = theta(l1, m1) * theta(k, m1 - m2) * theta(l2, m2)
    return sqrt(2 / (2 * k + 1)) * float(np.sum(node_weights * product))


# ---------- determinants and operators ----------
orbitals = [(l, m, s) for l in (1, 2) for m in range(-l, l + 1)
            for s in (0.5, -0.5)]
n_orb = len(orbitals)
dets = [(a, b, c) for a, b in combinations(range(6), 2)
        for c in range(6, n_orb)]
det_index = {d: i for i, d in enumerate(dets)}


def locate(occupied):
    """Index and sign of an unsorted determinant, or None if absent."""
    if len(set(occupied)) < 3:
        return None
    inversions = sum(occupied[i] > occupied[j]
                     for i, j in combinations(range(3), 2))
    i = det_index.get(tuple(sorted(occupied)))
    return None if i is None else (i, (-1) ** inversions)


def one_body(matrix):
    out = np.zeros((len(dets), len(dets)))
    for j, det in enumerate(dets):
        for pos, a in enumerate(det):
            for b in np.nonzero(matrix[:, a])[0]:
                new = list(det)
                new[pos] = int(b)
                found = locate(new)
                if found:
                    out[found[0], j] += found[1] * matrix[b, a]
    return out


def coulomb_coefficients(c, d, a, b):
    """Coefficients of F2pp, F2pd, G1pd, G3pd in <c d|1/r12|a b>."""
    (lc, mc, sc), (ld, md, sd) = orbitals[c], orbitals[d]
    (la, ma, sa), (lb, mb, sb) = orbitals[a], orbitals[b]
    if sc != sa or sd != sb or mc + md != ma + mb:
        return None

    def term(k):
        return angular(k, lc, mc, la, ma) * angular(k, lb, mb, ld, md)

    if la == lb == lc == ld == 1:
        return np.array([term(2), 0, 0, 0])
    if la != lb and la == lc and lb == ld:
        return np.array([0, term(2), 0, 0])
    if la != lb and la == ld and lb == lc:
        return np.array([0, 0, term(1), term(3)])
    return None


coulomb = np.zeros((4, len(dets), len(dets)))
pair_cache = {}
for j, det in enumerate(dets):
    for p, q in combinations(range(3), 2):
        pair = (det[p], det[q])
        if pair not in pair_cache:
            pair_cache[pair] = []
            for c in range(n_orb):
                for d in range(n_orb):
                    value = coulomb_coefficients(c, d, *pair)
                    if value is not None:
                        pair_cache[pair].append((c, d, value))
        for c, d, value in pair_cache[pair]:
            new = list(det)
            new[p], new[q] = c, d
            found = locate(new)
            if found:
                coulomb[:, found[0], j] += found[1] * value

lz = np.diag([float(o[1]) for o in orbitals])
sz = np.diag([o[2] for o in orbitals])
lplus = np.zeros((n_orb, n_orb))
splus = np.zeros((n_orb, n_orb))
for a, (l, m, s) in enumerate(orbitals):
    if m < l:
        lplus[orbitals.index((l, m + 1, s)), a] = sqrt(l*(l+1) - m*(m+1))
    if s < 0:
        splus[orbitals.index((l, m, 0.5)), a] = 1.0
on_p = np.diag([1.0 if o[0] == 1 else 0.0 for o in orbitals])
on_d = np.eye(n_orb) - on_p
l_dot_s = lz @ sz + 0.5 * (lplus @ splus.T + lplus.T @ splus)


def squared(z, plus):
    z_all, plus_all = one_body(z), one_body(plus)
    return plus_all.T @ plus_all + z_all @ z_all + z_all


squares = [squared(lz @ on_p, lplus @ on_p), squared(sz @ on_p, splus @ on_p),
           squared(lz, lplus), squared(sz, splus),
           squared(lz + sz, lplus + splus)]
spin_orbit = [one_body(l_dot_s @ on_p), one_body(l_dot_s @ on_d)]

# ---------- labelled coupling basis at M = 1/2 ----------
m_total = np.diag(one_body(lz + sz))
chosen = np.where(np.abs(m_total - 0.5) < 1e-9)[0]
cut = np.ix_(chosen, chosen)
mixer = sum(sqrt(w) * op[cut] for w, op in zip((2, 3, 5, 7, 11), squares))
mixer_values, basis = np.linalg.eigh(mixer)
assert np.min(np.diff(mixer_values)) > 1e-6
quantum = []
for op in squares:
    in_basis = basis.T @ op[cut] @ basis
    diagonal = np.diag(in_basis)
    assert np.allclose(in_basis, np.diag(diagonal), atol=1e-8)
    value = (np.sqrt(np.maximum(1 + 4 * diagonal, 0)) - 1) / 2
    assert np.allclose(2 * value, np.round(2 * value), atol=1e-6)
    quantum.append(np.round(2 * value).astype(int))
twice_lp, twice_sp, twice_l, twice_s, twice_j = quantum
names = np.array([f"({twice_sp[i]+1}{'SPD'[twice_lp[i]//2]})"
                  f"{twice_s[i]+1}{'SPDFG'[twice_l[i]//2]}"
                  for i in range(len(chosen))])
parts = [basis.T @ op[cut] @ basis for op in coulomb]
so_parts = [basis.T @ op[cut] @ basis for op in spin_orbit]

# ---------- tests of the Hamiltonian ----------
parent_energy = {2: -5 / 25, 4: 1 / 25, 0: 10 / 25}
expected = np.diag([parent_energy[int(x)] for x in twice_lp])
assert np.allclose(parts[0], expected, atol=1e-9)
quartet_f = np.where(names == "(3P)4F")[0]
assert len(quartet_f) == 4
assert np.allclose(np.diag(parts[1])[quartet_f], -2 / 35, atol=1e-9)
averages = [np.trace(op) / len(dets) for op in coulomb[1:]]
assert np.allclose(averages, [0, -2 / 15, -3 / 35], atol=1e-9)
other_j = twice_j[:, None] != twice_j[None, :]
other_term = (other_j | (twice_l[:, None] != twice_l[None, :])
              | (twice_s[:, None] != twice_s[None, :]))
assert all(np.max(np.abs(op[other_term])) < 1e-8 for op in parts)
assert all(np.max(np.abs(op[other_j])) < 1e-8 for op in so_parts)
jj_values = np.linalg.eigvalsh(so_parts[0] + 0.1 * so_parts[1])
jj_expected = np.array([x + 0.1 * y for x in (1, -0.5, -2)
                        for y in (1, -1.5)])
distance = np.abs(jj_values[:, None] - jj_expected[None, :])
assert np.max(distance.min(axis=1)) < 1e-8
assert np.max(distance.min(axis=0)) < 1e-8


# ---------- labelling rules: label index for each level ----------
def optimal_labels(weights):
    return linear_sum_assignment(-weights.T)[1]


def global_greedy(weights):
    left = weights.copy()
    labels = np.zeros(len(left), dtype=int)
    for _ in range(len(left)):
        i, k = np.unravel_index(np.argmax(left), left.shape)
        labels[k] = i
        left[i, :] = -1
        left[:, k] = -1
    return labels


def ordered_greedy(weights, descending=False):
    n = len(weights)
    labels = np.zeros(n, dtype=int)
    free = np.ones(n, dtype=bool)
    for k in (range(n - 1, -1, -1) if descending else range(n)):
        labels[k] = np.argmax(np.where(free, weights[:, k], -1))
        free[labels[k]] = False
    return labels


def total(weights, labels):
    return float(weights[labels, np.arange(len(labels))].sum())


@lru_cache(maxsize=None)
def all_permutations(n):
    return np.array(list(permutations(range(n))))


def enumerate_best(weights):
    """Largest total and its lead over the second largest."""
    n = len(weights)
    sums = weights[all_permutations(n), np.arange(n)].sum(axis=1)
    top = np.partition(sums, len(sums) - 2)[-2:]
    return top[1], top[1] - top[0]


# ---------- three-level case where greedy fails ----------
v = np.sqrt([0.35, 0.35, 0.30])
reflection = np.eye(3) - 2 * np.outer(v, v)
toy_h = reflection @ np.diag([1.0, 2.0, 3.0]) @ reflection.T
toy_w = np.linalg.eigh(toy_h)[1] ** 2
toy_best, toy_gap = enumerate_best(toy_w)
toy_greedy = total(toy_w, global_greedy(toy_w))
toy_ordered = total(toy_w, ordered_greedy(toy_w))
assert abs(total(toy_w, optimal_labels(toy_w)) - toy_best) < 1e-10
assert toy_greedy < toy_best - 0.1 and toy_ordered < toy_best - 0.1
assert toy_gap < 1e-10

# ---------- scan of the spin-orbit strength ----------
slater = (40000.0, 25000.0, 20000.0, 12000.0)
coulomb_h = sum(x * op for x, op in zip(slater, parts))
zeta_values = np.arange(250.0, 20001.0, 250.0)
j_values = sorted(set(int(x) for x in twice_j))
table = {}
worst = None
min_spacing, min_ratio = np.inf, np.inf
majority_blocks = stable_steps = changed_steps = 0
for tj in j_values:
    members = np.where(twice_j == tj)[0]
    block = np.ix_(members, members)
    assert len(set(names[members])) == len(members)
    counts = np.zeros(4, dtype=int)
    largest_loss = 0.0
    previous = None
    for zeta in zeta_values:
        h = (coulomb_h + zeta * so_parts[0] + 0.1*zeta*so_parts[1])[block]
        energies, vectors = np.linalg.eigh(h)
        w = vectors ** 2
        min_spacing = min(min_spacing, np.min(np.diff(energies)))
        best_labels = optimal_labels(w)
        best = total(w, best_labels)
        enumerated, gap = enumerate_best(w)
        assert abs(best - enumerated) < 1e-10
        assert best >= np.sum(w ** 2) - 1e-10 and np.sum(w**2) >= 1 - 1e-10
        greedy = global_greedy(w)
        up, down = ordered_greedy(w), ordered_greedy(w, True)
        loss = best - total(w, greedy)
        assert loss > -1e-10 and total(w, greedy) >= best / 2 - 1e-10
        min_ratio = min(min_ratio, total(w, greedy) / best)
        dominant = np.argmax(w, axis=0)
        if np.min(w.max(axis=0)) > 0.5:
            majority_blocks += 1
            for labels in (greedy, up, down, best_labels):
                assert np.array_equal(labels, dominant)
        counts += [len(set(dominant)) < len(w), loss > 1e-9,
                   best - total(w, up) > 1e-9, not np.array_equal(up, down)]
        largest_loss = max(largest_loss, loss)
        if previous is not None:
            change = w - previous[0]
            reach = np.sum(change.max(axis=0) - change.min(axis=0))
            same = np.array_equal(best_labels, previous[1])
            changed_steps += not same
            if reach < previous[2] - 1e-10:
                stable_steps += 1
                assert same
        previous = (w, best_labels, gap)
        if worst is None or loss > worst[0]:
            worst = (loss, tj, zeta, energies, w, names[members], gap)
    table[tj] = (len(members), counts, largest_loss)
assert min_spacing > 1e-3
assert majority_blocks > 0 and stable_steps > 0 and changed_steps > 0

# ---------- block with the largest loss of global greedy ----------
loss, tj, zeta, energies, w, labels_text, gap = worst
assert loss > 1e-6
n = len(w)
best_labels = optimal_labels(w)
greedy, ordered = global_greedy(w), ordered_greedy(w)
best = total(w, best_labels)
constraints = np.zeros((n * n, 2 * n))
for i in range(n):
    for k in range(n):
        constraints[i * n + k, [i, n + k]] = -1
dual = linprog(np.ones(2 * n), A_ub=constraints, b_ub=-w.ravel(),
               bounds=[(None, None)] * (2 * n), method="highs")
assert dual.status == 0 and abs(dual.fun - best) < 1e-6
u, z = dual.x[:n], dual.x[n:]
assert np.min(u[:, None] + z[None, :] - w) > -1e-6
slack = u[best_labels] + z - w[best_labels, np.arange(n)]
assert np.max(np.abs(slack)) < 1e-6
runner_up = -np.inf
for k in range(n):
    barred = w.copy()
    barred[best_labels[k], k] = -100
    runner_up = max(runner_up, total(barred, optimal_labels(barred)))
assert abs(best - runner_up - gap) < 1e-10
product_labels = linear_sum_assignment(-np.log(np.maximum(w, 1e-300)).T)[1]
dominant = np.argmax(w, axis=0)

# ---------- output ----------
print("Three-level W, rows = labels, columns = levels:")
for row in toy_w:
    print("  " + " ".join(f"{x:.2f}" for x in row))
print(f"Totals: global greedy {toy_greedy:.2f}, ordered greedy "
      f"{toy_ordered:.2f}, optimum {toy_best:.2f}")
print("p2d F2pp, F2pd, G1pd, G3pd (cm^-1):", *[f"{x:.0f}" for x in slater])
print(f"zeta_p scan (cm^-1): {zeta_values[0]:.0f} to {zeta_values[-1]:.0f}, "
      f"{len(zeta_values)} values, zeta_d = zeta_p/10")
print("Counts of scan points: A repeated dominant label,")
print("B global greedy below optimum, C ordered greedy below optimum,")
print("D ordered greedy changes when energy order is reversed")
for key, (size, counts, largest) in table.items():
    print(f"J={key}/2 n={size} A={counts[0]} B={counts[1]} C={counts[2]} "
          f"D={counts[3]} largest loss B={largest:.4f}")
print(f"Smallest level spacing in a block: {min_spacing:.2f} cm^-1")
print(f"Smallest ratio global greedy/optimum: {min_ratio:.4f}")
print(f"Blocks with every level above 1/2: {majority_blocks}")
print(f"Scan steps with guaranteed labels: {stable_steps}; "
      f"steps with changed labels: {changed_steps}")
print(f"Worst block: J={tj}/2, zeta_p={zeta:.0f}, "
      f"zeta_d={zeta/10:.0f} cm^-1")
print("W, rows = labels, columns = levels 1.. by energy; last column u:")
for i in range(n):
    print(f"{labels_text[i]:7s}" + " ".join(f"{x:.4f}" for x in w[i])
          + f" | {u[i]:.4f}")
print("v      " + " ".join(f"{x:.4f}" for x in z))
print("Level, E (cm^-1), dominant, optimal, global, ordered, product:")
for k in range(n):
    row = [labels_text[rule[k]] for rule in
           (dominant, best_labels, greedy, ordered, product_labels)]
    print(f"{k+1} {energies[k]:10.1f} " + " ".join(f"{x:7s}" for x in row))
print("Rule: total weight, smallest weight, levels with dominant label")
for title, rule in (("optimal", best_labels), ("global greedy", greedy),
                    ("ordered greedy", ordered),
                    ("max product", product_labels)):
    picked = w[rule, np.arange(n)]
    print(f"{title}: {picked.sum():.4f}, {picked.min():.4f}, "
          f"{int(np.sum(rule == dominant))}")
print(f"Sum of W squared: {np.sum(w**2):.4f}; dual total: {dual.fun:.4f}")
print(f"Lead of optimum over second-best labelling: {gap:.4f}")
print("finished without a failed check")
```

Output:

```
Three-level W, rows = labels, columns = levels:
  0.09 0.49 0.42
  0.49 0.09 0.42
  0.42 0.42 0.16
Totals: global greedy 1.14, ordered greedy 1.14, optimum 1.33
p2d F2pp, F2pd, G1pd, G3pd (cm^-1): 40000 25000 20000 12000
zeta_p scan (cm^-1): 250 to 20000, 80 values, zeta_d = zeta_p/10
Counts of scan points: A repeated dominant label,
B global greedy below optimum, C ordered greedy below optimum,
D ordered greedy changes when energy order is reversed
J=1/2 n=5 A=0 B=0 C=0 D=0 largest loss B=0.0000
J=3/2 n=8 A=13 B=3 C=2 D=13 largest loss B=0.1573
J=5/2 n=8 A=61 B=48 C=50 D=61 largest loss B=0.1830
J=7/2 n=5 A=35 B=24 C=21 D=35 largest loss B=0.3598
J=9/2 n=2 A=0 B=0 C=0 D=0 largest loss B=0.0000
Smallest level spacing in a block: 148.23 cm^-1
Smallest ratio global greedy/optimum: 0.8559
Blocks with every level above 1/2: 177
Scan steps with guaranteed labels: 303; steps with changed labels: 11
Worst block: J=7/2, zeta_p=9000, zeta_d=900 cm^-1
W, rows = labels, columns = levels 1.. by energy; last column u:
(3P)4D 0.1133 0.3917 0.3084 0.1778 0.0089 | 0.1875
(3P)2F 0.0026 0.2042 0.2319 0.0558 0.5055 | 0.0000
(1D)2F 0.0033 0.3023 0.0006 0.3745 0.3194 | 0.0981
(3P)4F 0.8509 0.0284 0.0852 0.0039 0.0316 | -0.1758
(1D)2G 0.0298 0.0735 0.3739 0.3881 0.1347 | 0.1116
v      1.0267 0.2042 0.2623 0.2764 0.5055
Level, E (cm^-1), dominant, optimal, global, ordered, product:
1   -20397.5 (3P)4F  (3P)4F  (3P)4F  (3P)4F  (3P)4F 
2   -17348.3 (3P)4D  (3P)4D  (3P)4D  (3P)4D  (3P)4D 
3    -7662.2 (1D)2G  (1D)2G  (1D)2F  (1D)2G  (1D)2G 
4    -2379.2 (1D)2G  (1D)2F  (1D)2G  (1D)2F  (1D)2F 
5     6364.7 (3P)2F  (3P)2F  (3P)2F  (3P)2F  (3P)2F 
Rule: total weight, smallest weight, levels with dominant label
optimal: 2.4965, 0.3739, 4
global greedy: 2.1368, 0.0006, 4
ordered greedy: 2.4965, 0.3739, 4
max product: 2.4965, 0.3739, 4
Sum of W squared: 2.0288; dual total: 2.4965
Lead of optimum over second-best labelling: 0.1414
finished without a failed check
```
